# Real-Space Resta Preconditioning by a Few Helmholtz Solves: verification in Python

```python
"""Real-space Resta preconditioning of SCF density mixing (Hartree atomic units).

Result under test: the inverse Resta dielectric function
    1/eps(q) = [q^2 + k^2 sin(qR)/(eps0 q R)] / (q^2 + k^2),  sinh(kR)/(kR) = eps0
is replaced by g(q^2) = 1 - sum_j r_j/(q^2 + lambda_j), applied by Helmholtz solves
(-Laplacian + lambda_j) u_j = f, and it clusters the spectrum of the SCF Jacobian
J = 1 - chi0 v of an insulator (chi0: independent-electron response, v: Coulomb).
k: screening wavevector, R: screening radius, eps0: static dielectric constant,
t = q^2/k^2: scaled variable, kappa: ratio of extreme eigenvalues.
"""
import numpy as np
from scipy.integrate import solve_bvp, simpson
from scipy.linalg import eigh
from scipy.optimize import brentq, least_squares, minimize_scalar

EPS0 = 12.0
KR = brentq(lambda y: np.sinh(y) / y - EPS0, 0.1, 20.0)


def resta_inverse(t):
    """Inverse Resta function of t = q^2/k^2."""
    return (t + np.sinc(np.sqrt(t) * KR / np.pi) / EPS0) / (t + 1.0)


# ---- Resta formula against a numerical solution of the screening problem (k = 1)
radius = np.linspace(0.0, KR, 4001)
guess = np.vstack([1 - radius / KR * (1 - 1 / EPS0), 0 * radius - 0.2])
bvp = solve_bvp(lambda r, y: np.vstack([y[1], y[0] - r / (EPS0 * KR)]),
                lambda ya, yb: np.array([ya[0] - 1.0, yb[0] - 1 / EPS0]),
                radius[::40], guess[:, ::40], tol=1e-8, max_nodes=50000)
assert bvp.success
u_num, du_num = bvp.sol(radius)
assert abs(du_num[-1]) < 1e-5          # field is continuous at R
worst_ft = 0.0
for q in (0.05, 0.3, 1.0, 2.5, 5.0):
    screening = simpson((u_num - radius / (EPS0 * KR)) * np.sin(q * radius) / q, x=radius)
    worst_ft = max(worst_ft, abs(1 - screening - resta_inverse(q * q)))
assert worst_ft < 1e-5

# ---- rational fits in t with both limits imposed
q_fit = np.linspace(0.0, 12.0, 1201)
t_fit = q_fit**2
target = resta_inverse(t_fit)
A0 = 1 - 1 / EPS0


def polynomials(p):
    """Ascending coefficients of numerator A and denominator B of 1 - g.

    p = () for one pole; (x, y) for the pair lambda = x +- iy;
    (x, y, z, a1) for the pair, a real lambda = z and a free numerator coefficient.
    """
    if len(p) == 0:
        return np.array([A0]), np.array([1.0, A0])
    size2 = p[0]**2 + p[1]**2
    b = np.array([1.0, 2 * p[0] / size2, 1 / size2])
    if len(p) == 2:
        return np.array([A0, b[2]]), b
    b = np.convolve(b, [1.0, 1 / p[2]])
    return np.array([A0, p[3], b[3]]), b


def rational(t, a, b):
    return 1 - np.polyval(a[::-1], t) / np.polyval(b[::-1], t)


def minimize_relative_error(start, lower, upper):
    return least_squares(lambda p: rational(t_fit, *polynomials(p)) / target - 1,
                         start, bounds=(lower, upper), x_scale='jac',
                         xtol=1e-12, ftol=1e-12, gtol=1e-12, max_nfev=500)


# the bounds keep every pole away from the physical half-line t >= 0
pair = minimize_relative_error([1.0, 0.5], [0.1, 0.02], [20.0, 20.0]).x
trials = []
for z in (0.3, 1.0, 3.0, 10.0):
    # two-pole solution times a common factor (1 + t/z): same function at the start
    start = [pair[0], pair[1], z, 1 / (pair @ pair) + A0 / z]
    trials.append(minimize_relative_error(start, [0.1, 0.02, 0.1, -np.inf],
                                          [20.0, 20.0, 50.0, np.inf]))
triple = min(trials, key=lambda result: result.cost).x
fits = {1: polynomials(()), 2: polynomials(pair), 3: polynomials(triple)}


def partial_fractions(a, b):
    roots = np.roots(b[::-1]).astype(complex)
    residues = np.polyval(a[::-1], roots) / np.polyval(np.polyder(b[::-1]), roots)
    return -roots, residues


def independent_terms(shifts, residues):
    """One member of every conjugate pair with weight 2, real poles with weight 1."""
    terms = []
    for lam, res in zip(shifts, residues):
        if abs(lam.imag) < 1e-10:
            terms.append((complex(lam.real), complex(res.real), 1.0))
        elif lam.imag > 0:
            terms.append((lam, res, 2.0))
    return terms


print(f"eps0 = {EPS0:.1f}, k = 1 bohr^-1, R = {KR:.4f} bohr")
print(f"Resta formula vs numerical screening: {worst_ft:.1e}")
rms, worst = {}, {}
q_dense = np.linspace(0, 60, 30001)
for m in (1, 2, 3):
    g_dense = rational(q_dense**2, *fits[m])
    relative = g_dense / resta_inverse(q_dense**2) - 1
    rms[m] = np.sqrt(np.mean((rational(t_fit, *fits[m]) / target - 1)**2))
    worst[m] = np.max(np.abs(relative))
    assert g_dense.min() > 0
    print(f"m={m}: rms rel. error {rms[m]:.5f}, max {worst[m]:.5f}")
    lam, res = partial_fractions(*fits[m])
    distance = np.where(lam.real > 0, np.abs(lam), np.abs(lam.imag))
    assert distance.min() > 0.05
    for l, r, w in independent_terms(lam, res):
        print(f"  lambda {l.real:.5f}{l.imag:+.5f}i, r {r.real:.5f}{r.imag:+.5f}i, weight {w:.0f}")
assert rms[3] < rms[2] < rms[1]
assert worst[2] < 0.5 * worst[1] and worst[3] < 0.5 * worst[1]
print("q (bohr^-1), 1/eps Resta, g for m=1, m=2, m=3:")
for q in (0.0, 0.25, 0.5, 1.0, 2.0):
    print(f"  {q:.2f} {resta_inverse(q*q):.5f} "
          + " ".join(f"{rational(q*q, *fits[m]):.5f}" for m in (1, 2, 3)))

terms2 = independent_terms(*partial_fractions(*fits[2]))

# ---- finite-difference application, k = 1
STENCIL = (-49 / 18, 3 / 2, -3 / 20, 1 / 90)
SPACING = 0.5
TOLERANCE = 1e-10


def minus_laplacian(f):
    """Sixth-order periodic operator in as many dimensions as f has."""
    out = -f.ndim * STENCIL[0] * f
    for axis in range(f.ndim):
        for m in (1, 2, 3):
            out = out - STENCIL[m] * (np.roll(f, m, axis) + np.roll(f, -m, axis))
    return out / SPACING**2


def axis_symbol(q):
    """Eigenvalue of the one-dimensional operator for wavevector q."""
    return -(STENCIL[0] + 2 * sum(STENCIL[m] * np.cos(m * q * SPACING)
                                  for m in (1, 2, 3))) / SPACING**2


def helmholtz(f, shift):
    """Conjugate gradients with the unconjugated product (complex symmetric)."""
    x = np.zeros(f.shape, complex)
    r = f.astype(complex)
    p = r.copy()
    rho = np.sum(r * r)
    for iteration in range(1, 5001):
        w = minus_laplacian(p) + shift * p
        step = rho / np.sum(p * w)
        x += step * p
        r -= step * w
        if np.linalg.norm(r) < TOLERANCE * np.linalg.norm(f):
            return x, iteration
        rho_new = np.sum(r * r)
        p = r + (rho_new / rho) * p
        rho = rho_new
    raise RuntimeError("Helmholtz solver did not converge")


def source_profiles(n):
    """Two opposite periodic unit-width Gaussians 6 bohr apart, and a centred one."""
    length = n * SPACING
    x = np.arange(n) * SPACING

    def gaussian(center):
        d = (x - center + length / 2) % length - length / 2
        return np.exp(-0.5 * d**2)
    return gaussian(length / 2 - 3.0) - gaussian(length / 2 + 3.0), gaussian(length / 2)


def apply_in_box(n):
    gx, gy = source_profiles(n)
    f = gx[:, None, None] * gy[None, :, None] * gy[None, None, :]
    result, most = f.copy(), 0
    for lam, res, weight in terms2:
        u, count = helmholtz(f, lam)
        result -= weight * (res * u).real
        most = max(most, count)
    q = 2 * np.pi * np.fft.fftfreq(n, SPACING)

    def grid_sum(v):
        return v[:, None, None] + v[None, :, None] + v[None, None, :]
    fq = np.fft.fftn(f)
    direct = np.fft.ifftn(fq * rational(grid_sum(axis_symbol(q)), *fits[2])).real
    resta = np.fft.ifftn(fq * resta_inverse(grid_sum(q**2))).real
    err_solve = np.linalg.norm(result - direct) / np.linalg.norm(direct)
    err_model = np.linalg.norm(result - resta) / np.linalg.norm(resta)
    charge = abs(result.sum()) * SPACING**3
    return err_solve, err_model, charge, most


# Chebyshev estimate from the spectral interval of the grid operator, free of box size
top = 3 * axis_symbol(np.pi / SPACING)
estimate = 0.0
for lam, _, _ in terms2:
    z = 1 + 2 * lam / top
    growth = abs(z + np.sqrt(z - 1) * np.sqrt(z + 1))
    estimate = max(estimate, np.log(2 / TOLERANCE) / np.log(growth))
print(f"3D solver: Chebyshev estimate {estimate:.1f} iterations for any box")
for n in (24, 48):
    err_solve, err_model, charge, most = apply_in_box(n)
    assert err_solve < 1e-8 and err_model < 0.05 and charge < 1e-7
    assert most <= estimate
    print(f"3D box {n*SPACING:.0f} bohr, h {SPACING} bohr: {most} solver iterations")
    print(f"  vs rational symbol {err_solve:.1e}, vs exact Resta {err_model:.5f}")

# long one-dimensional boxes: effect of the shift on the growth of the count
shifted, unshifted = [], []
for n in (384, 1536):
    line = source_profiles(n)[0]
    shifted.append(max(helmholtz(line, lam)[1] for lam, _, _ in terms2))
    unshifted.append(helmholtz(line, 0.0)[1])
    print(f"1D box {n*SPACING:.0f} bohr: {shifted[-1]} iterations, without shift {unshifted[-1]}")
assert abs(shifted[1] - shifted[0]) <= 0.1 * shifted[0]
assert unshifted[1] > 2 * unshifted[0]

# ---- crystal of charge sheets: density varies along z only
CELL, POINTS, GAP_POTENTIAL = 5.0, 12, 0.2
STEP = CELL / POINTS


class SheetCrystal:
    """Response per unit areal density of electron pairs (pairs per bohr^2)."""

    def __init__(self, cells):
        n = POINTS * cells
        self.cells, self.n = cells, n
        self.z = STEP * np.arange(n)
        self.q = 2 * np.pi * np.fft.fftfreq(n, STEP)
        lap = np.fft.ifft(self.q[:, None]**2 * np.fft.fft(np.eye(n), axis=0), axis=0).real
        self.minus_lap = 0.5 * (lap + lap.T)
        self.v_ref = -GAP_POTENTIAL * np.cos(2 * np.pi * self.z / CELL)
        e, u = eigh(0.5 * self.minus_lap + np.diag(self.v_ref))
        self.gap = e[cells] - e[cells - 1]
        pairs = (u[:, :cells, None] * u[:, None, cells:]).reshape(n, -1)
        gaps = (e[None, cells:] - e[:cells, None]).ravel()
        self.chi = -(4 / STEP) * (pairs / gaps) @ pairs.T
        self.q_abs = np.abs(self.q[1:])
        waves = np.exp(1j * np.outer(self.z, self.q[1:])) / np.sqrt(n)
        root_v = np.sqrt(4 * np.pi) / self.q_abs
        m = -root_v[:, None] * (waves.conj().T @ self.chi @ waves) * root_v
        self.m = 0.5 * (m + m.conj().T)

    def inverse_diagonal(self, areal):
        return np.diag(np.linalg.inv(np.eye(self.n - 1) + areal * self.m)).real

    def spectrum(self, areal, g):
        root = np.sqrt(g)
        return np.linalg.eigvalsh(root[:, None] * (np.eye(self.n - 1) + areal * self.m) * root)

    def density(self, potential, areal):
        u = eigh(0.5 * self.minus_lap + np.diag(potential))[1][:, :self.cells]
        return 2 * areal / STEP * np.sum(u**2, axis=1)

    def hartree(self, n):
        nq = np.fft.fft(n)
        nq[0] = 0
        nq[1:] *= 4 * np.pi / self.q[1:]**2
        return np.fft.ifft(nq).real


crystal = SheetCrystal(20)
areal = brentq(lambda s: 1 / crystal.inverse_diagonal(s)[0] - EPS0, 1e-3, 10.0)
inverse_eps = crystal.inverse_diagonal(areal)
use = crystal.q_abs < 3.0
k_fit = minimize_scalar(
    lambda k: np.sum((resta_inverse(crystal.q_abs[use]**2 / k**2) / inverse_eps[use] - 1)**2),
    bounds=(0.3, 5.0), method='bounded').x
print(f"sheet crystal: a {CELL} bohr, potential amplitude {GAP_POTENTIAL} Ha, {crystal.cells} cells")
print(f"  gap {crystal.gap:.4f} Ha, area per pair {1/areal:.3f} bohr^2")
print(f"  smallest q {crystal.q_abs[0]:.4f} bohr^-1, fitted k {k_fit:.4f} bohr^-1")

# linear response against finite differences of the SCF map
n_ref = crystal.density(crystal.v_ref, areal)
v_ext0 = crystal.v_ref - crystal.hartree(n_ref)
q1 = crystal.q_abs[0]
delta = 1e-7 * (np.cos(q1 * crystal.z) + np.cos(7 * q1 * crystal.z) + np.sin(23 * q1 * crystal.z))
numeric = 0.5 * (crystal.density(v_ext0 + crystal.hartree(n_ref + delta), areal)
                 - crystal.density(v_ext0 + crystal.hartree(n_ref - delta), areal))
formula = areal * crystal.chi @ crystal.hartree(delta)
err_response = np.linalg.norm(numeric - formula) / np.linalg.norm(formula)
assert err_response < 1e-4
print(f"  response vs finite difference: {err_response:.1e}")

# spectra of the preconditioned Jacobian at two lengths
kappa, extremes = {}, {}
for system in (SheetCrystal(10), crystal):
    t = system.q_abs**2 / k_fit**2
    choices = {"none": np.ones_like(t), "Kerker": t / (1 + t),
               "Resta": resta_inverse(t), "two-pole": rational(t, *fits[2])}
    for name, g in choices.items():
        mu = system.spectrum(areal, g)
        kappa[name, system.cells] = mu[-1] / mu[0]
        extremes[name, system.cells] = (mu[0], mu[-1])
        print(f"  {system.cells} cells {name}: mu {mu[0]:.4f} to {mu[-1]:.4f}, kappa {mu[-1]/mu[0]:.3f}")
    d = np.max(np.abs(choices["two-pole"] / choices["Resta"] - 1))
    bound = kappa["Resta", system.cells] * (1 + d) / (1 - d)
    assert kappa["two-pole", system.cells] <= bound * (1 + 1e-10)
assert kappa["two-pole", 20] < kappa["none", 20]
assert kappa["Kerker", 20] > kappa["none", 20]
assert kappa["Kerker", 20] > 2 * kappa["Kerker", 10]
assert kappa["two-pole", 20] < 1.2 * kappa["two-pole", 10]

# real-space preconditioner from Helmholtz solves, and the unsymmetrized spectrum
identity = np.eye(crystal.n)
precond = identity.copy()
for lam, res, weight in terms2:
    solved = np.linalg.solve(crystal.minus_lap + k_fit**2 * lam * identity, identity)
    precond -= weight * (k_fit**2 * res * solved).real
assert np.allclose(precond @ np.ones(crystal.n), 1 / EPS0, atol=1e-9)
coulomb = np.array([crystal.hartree(row) for row in identity]).T
eigenvalues = np.linalg.eigvals(precond @ (identity - areal * crystal.chi @ coulomb))
assert np.max(np.abs(eigenvalues.imag)) < 1e-6
plain = np.sort(eigenvalues.real)
plain = np.delete(plain, np.argmin(np.abs(plain - 1 / EPS0)))   # uniform density mode
symmetric = crystal.spectrum(areal, rational(crystal.q_abs**2 / k_fit**2, *fits[2]))
assert np.allclose(plain, symmetric, atol=1e-6)

# nonlinear SCF with a long-wave external potential
FIELD = 0.05
v_ext = v_ext0 + FIELD * np.cos(q1 * crystal.z)
print(f"SCF: added potential amplitude {FIELD} Ha, residual reduced by 1e-8")
final, steps = {}, {}
for name, operator in (("none", identity), ("two-pole", precond)):
    low, high = extremes[name, 20]
    alpha = 2 / (low + high)
    rate = (high - low) / (high + low)
    n = n_ref.copy()
    first = None
    for iteration in range(401):
        residual = crystal.density(v_ext + crystal.hartree(n), areal) - n
        size = np.linalg.norm(residual)
        first = size if first is None else first
        if size < 1e-8 * first:
            break
        n = n + alpha * operator @ residual
    assert size < 1e-8 * first
    final[name], steps[name] = n, iteration
    predicted = np.log(1e-8) / np.log(rate)
    # the rate is asymptotic and J is not normal, hence a margin on the count
    assert iteration <= 1.3 * predicted + 5
    print(f"  {name}: alpha {alpha:.4f}, rate bound {rate:.4f}, "
          f"predicted {predicted:.1f}, steps {iteration}")
assert steps["two-pole"] < steps["none"]
difference = np.linalg.norm(final["none"] - final["two-pole"]) / np.linalg.norm(n_ref)
assert difference < 1e-6
print(f"  relative difference of final densities: {difference:.1e}")
print("checks complete")
```

Running it gives:

```
eps0 = 12.0, k = 1 bohr^-1, R = 4.7326 bohr
Resta formula vs numerical screening: 2.6e-11
m=1: rms rel. error 0.03350, max 0.15782
  lambda 1.09091+0.00000i, r 1.00000+0.00000i, weight 1
m=2: rms rel. error 0.00362, max 0.01341
  lambda 0.76005+0.33593i, r 0.50000-0.18913i, weight 2
m=3: rms rel. error 0.00100, max 0.00349
  lambda 1.30778+0.00000i, r 0.99942+0.00000i, weight 1
  lambda 0.10000+1.06818i, r 0.00029+0.08211i, weight 2
q (bohr^-1), 1/eps Resta, g for m=1, m=2, m=3:
  0.00 0.08333 0.08333 0.08333 0.08333
  0.25 0.12020 0.13300 0.11902 0.12030
  0.50 0.21972 0.25424 0.22071 0.21944
  1.00 0.49120 0.52174 0.49138 0.49205
  2.00 0.79993 0.80357 0.79654 0.80180
3D solver: Chebyshev estimate 113.4 iterations for any box
3D box 12 bohr, h 0.5 bohr: 60 solver iterations
  vs rational symbol 9.2e-12, vs exact Resta 0.00935
3D box 24 bohr, h 0.5 bohr: 94 solver iterations
  vs rational symbol 1.5e-11, vs exact Resta 0.00928
1D box 192 bohr: 61 iterations, without shift 208
1D box 768 bohr: 61 iterations, without shift 906
sheet crystal: a 5.0 bohr, potential amplitude 0.2 Ha, 20 cells
  gap 0.1992 Ha, area per pair 4.681 bohr^2
  smallest q 0.0628 bohr^-1, fitted k 1.2956 bohr^-1
  response vs finite difference: 6.4e-08
  10 cells none: mu 1.0009 to 18.4472, kappa 18.430
  10 cells Kerker: mu 0.1009 to 1.7435, kappa 17.279
  10 cells Resta: mu 0.6235 to 2.4474, kappa 3.925
  10 cells two-pole: mu 0.6217 to 2.4463, kappa 3.935
  20 cells none: mu 1.0009 to 19.9820, kappa 19.964
  20 cells Kerker: mu 0.0279 to 1.7433, kappa 62.532
  20 cells Resta: mu 0.6246 to 2.5330, kappa 4.056
  20 cells two-pole: mu 0.6223 to 2.5344, kappa 4.072
SCF: added potential amplitude 0.05 Ha, residual reduced by 1e-8
  none: alpha 0.0953, rate bound 0.9046, predicted 183.7, steps 185
  two-pole: alpha 0.6336, rate bound 0.6057, predicted 36.7, steps 38
  relative difference of final densities: 1.6e-11
checks complete
```
